# Dipolar anisotropy of cubic and slightly tetragonal lattices in spherical samples

## Definitions and conventions

Identical magnetic moments of magnitude $m$ sit on a Bravais lattice with volume $v$ per atom. All point along the unit vector $\mathbf n$. The magnetic part of the Breit interaction couples the spins of electrons on different sites. For non-overlapping, spherical spin densities this is the coupling of point dipoles. Its expectation value in a fully polarized product state is the first-order energy

$$E=C m^2\sum_{i<j}\frac{1-3(\mathbf n\cdot\hat{\mathbf R}_{ij})^2}{R_{ij}^3},\qquad C=\frac{\mu_0}{4\pi}.$$

The contact part of the interaction vanishes without overlap. Terms within one site and spin-orbit coupling are left out, as are higher orders of perturbation theory, in which the moments need not stay rigidly parallel.

Define the traceless, symmetric kernel and its pair sum per atom,

$$K_{ab}(\mathbf R)=\frac{3R_aR_b-R^2\delta_{ab}}{R^5},\qquad S_{ab}=\frac1N\sum_{i\ne j}K_{ab}(\mathbf R_{ij}).$$

The second sum counts each pair twice, so the energy per atom is

$$e(\mathbf n)=-\frac{Cm^2}{2}\sum_{ab}n_aS_{ab}n_b. \tag{1}$$

The lattice edges are $a,a,c$, with $\gamma=c/a=1+\eta$. The angle between $\mathbf n$ and the $c$ axis is $\theta$, and the anisotropy constant $K$ is defined by $e=\text{const}+K\sin^2\theta$. Positive $K$ makes $c$ the easy axis. For a lattice vector, $u=R_z/R$, and

$$P_2=\frac{3u^2-1}{2},\qquad P_4=\frac{35u^4-30u^2+3}{8}.$$

A prime on a lattice sum omits $\mathbf R=0$.

## Simple case: six neighbours

On a simple cubic lattice two nearest neighbours lie along $z$, each with $K_{zz}=2/a^3$. The other four lie in the plane, each with $K_{zz}=-1/a^3$. The sum is $4/a^3-4/a^3=0$.

Now stretch the lattice at constant volume, $a=a_0\gamma^{-1/3}$ and $c=a_0\gamma^{2/3}$. The same six neighbours give

$$\frac4{c^3}-\frac4{a^3}=\frac4{a_0^3}\left(\gamma^{-2}-\gamma\right)=-\frac{12\,\eta}{a_0^3}+O(\eta^2).$$

The bonds along $c$, which favour moments along $c$, have become longer and weaker. Two questions remain: whether the cancellation survives for all pairs, and what distant pairs add to the slope. The second needs care, because $K_{ab}$ falls as $R^{-3}$ while the number of neighbours in a shell grows as $R^2$.

## All pairs in a cubic crystal

Take a sphere centred on a lattice site. Every rotation $Q$ of the cubic group maps this finite set of atoms onto itself, and therefore permutes its ordered pairs. Since $K(Q\mathbf R)=QK(\mathbf R)Q^T$, the pair sum obeys

$$S=QSQ^T.$$

A half-turn about $x$ reverses $y$ and $z$, so $S_{xy}=-S_{xy}$ and $S_{xz}=-S_{xz}$; both vanish. A half-turn about $z$ gives $S_{yz}=0$ in the same way. The threefold rotation $x\to y\to z\to x$ makes the diagonal elements equal. Their sum is zero because $K$ is traceless, hence

$$S_{ab}=0.$$

This answers the first question: the cancellation holds for all pairs, at every sample size, with no limit taken. Moreover, (1) is quadratic in $\mathbf n$, so at this order there is no fourth-order cubic anisotropy either.

The proof uses the cubic symmetry of the whole sample. A cube centred on a site, with faces normal to the crystal axes, would serve as well. An elongated sample would not, as the shape calculation below shows. In site-centred spheres of 7153, 14361 and 29101 atoms, for the simple, body-centred and face-centred lattices, the largest element of $vS_{ab}$ is at most about $3\times10^{-13}$, which is rounding error.

## A large sphere with a general lattice

When the crystal is distorted, the sample is still to be a sphere, now of diameter $D$. An atom has a partner at displacement $\mathbf R$ if both positions lie inside the sphere. The allowed positions fill the overlap of two balls of radius $\rho=D/2$ whose centres are $R$ apart.

This overlap consists of two caps of height $h=\rho-R/2$, each of volume $\pi h^2(3\rho-h)/3$. With $x=R/D$, we have $h=\rho(1-x)$ and $3\rho-h=\rho(2+x)$. Division by $4\pi\rho^3/3$ gives the fraction

$$g(x)=\tfrac12(1-x)^2(2+x)=1-\tfrac32x+\tfrac12x^3,\qquad 0\le x\le1, \tag{2}$$

and $g=0$ beyond. The limits are right: $g(0)=1$, and $g(1)=0$.

The number of lattice points in the overlap differs from its volume divided by $v$ by at most a surface term of order $D^2$. Relative to $N\propto D^3$ this is $O(1/D)$. Summed with $|K_{ab}|\propto R^{-3}$ up to $R=D$, it contributes $O((\ln D)/D)$, which vanishes. Therefore

$$S_{ab}=\lim_{D\to\infty}\sum_{\mathbf R}{}'K_{ab}(\mathbf R)\,g(R/D). \tag{3}$$

**Why the limit exists.** Let $F=K_{ab}g$, and compare $F(\mathbf R)$ with its average over the Wigner–Seitz cell around $\mathbf R$. The cell is symmetric under inversion, so the term linear in the displacement averages to zero. What remains is bounded by second derivatives of $F$, of order $R^{-5}$ independently of $D$: each derivative of $K_{ab}$ costs a factor $1/R$, and those of $g$ cost no more for $R\le D$. The function joins smoothly enough to zero at $x=1$, because $g$ and $g'$ both vanish there.

The differences thus form an absolutely convergent sum, in which $g\to1$ may be taken term by term. The cell averages add up to an integral over all space outside the central cell. Beyond a ball enclosing that cell the integral is zero, since $K_{ab}$ has zero angular average. Between the cell and the ball it has a finite limit. The argument holds for any kernel that is smooth away from the origin, scales as $R^{-3}$ and has zero angular average. Its bounds are uniform for $\gamma$ near 1.

As a test at $\gamma=1.2$, spheres of radius 10.03 cubic lattice constants were built atom by atom and averaged over eleven centre positions. For the simple cubic parent they give $vS_{zz}=-2.1242$, while the sum in (3) at the same diameter gives $-2.1245$; the corresponding pairs are $0.0183$ and $0.0179$ for the body-centred parent, and $-0.3578$ and $-0.3594$ for the face-centred one. For the simple cubic parent, an average over only eleven centres still depends on their choice at the level of a few times $10^{-3}$, which is the resolution of this test. The averaging is needed because the arrangement of atoms at the surface of a single sphere depends on where its centre lies in the cell, whereas the volume fraction (2) describes the average over centre positions. Single site-centred spheres of radius 9.03 to 14.03 deviate from the sum in (3) at equal diameter by up to $0.0592$. A fit linear in the inverse radius extrapolates them to $-2.1632$, whereas the same fit applied to the sum in (3) gives $-2.2483$. The infinite-size limit, extrapolated from the sum in (3) and not from the atomistic samples, is $-2.2484$, in agreement with an Ewald summation. The surface therefore reduces the magnitude by about 5.5% of the limiting value at this size.

## From the tensor to $K$

A fourfold axis along $c$ makes $S_{xx}=S_{yy}$, and the half-turns used above remove the off-diagonal elements. Zero trace then leaves one number, $S=S_{zz}$:

$$S_{ab}=\mathrm{diag}\left(-\tfrac S2,-\tfrac S2,S\right).$$

Consequently

$$\sum_{ab}n_aS_{ab}n_b=S\cos^2\theta-\tfrac S2\sin^2\theta=S\left(1-\tfrac32\sin^2\theta\right).$$

Inserting this in (1), and writing $s=vS$, which is dimensionless, gives

$$K=\frac34Cm^2S=\frac34\,\frac{\mu_0}{4\pi}\frac{m^2}{v}\,s. \tag{4}$$

## Straining every pair

Let $\lambda=\ln\gamma$ and keep the volume constant. Each lattice vector changes according to

$$\frac{dR_x}{d\lambda}=-\frac{R_x}3,\qquad \frac{dR_y}{d\lambda}=-\frac{R_y}3,\qquad \frac{dR_z}{d\lambda}=\frac{2R_z}3.$$

Its length changes by

$$\frac{dR}{d\lambda}=\frac{-\frac13(R_x^2+R_y^2)+\frac23R_z^2}{R}=R\left(u^2-\tfrac13\right)=\tfrac23R\,P_2. \tag{5}$$

Two things in (3) depend on $\lambda$: the kernel, and the pair fraction $g$, because the outer boundary stays spherical while the lattice vectors move.

**Kernel.** Write $K_{zz}=3R_z^2R^{-5}-R^{-3}$. The product rule and (5) give

$$\begin{aligned}
R^3\frac{dK_{zz}}{d\lambda}&=4u^2-15u^2\left(u^2-\tfrac13\right)+3\left(u^2-\tfrac13\right)\\
&=-15u^4+12u^2-1 .
\end{aligned}$$

To separate the angular parts, match $u^4$ first:

$$-\tfrac{24}7P_4=-15u^4+\tfrac{90}7u^2-\tfrac97.$$

The remainder is $-\frac67u^2+\frac27=-\frac47P_2$. Thus

$$\frac{dK_{zz}}{d\lambda}=-\frac1{R^3}\left(\frac{24}7P_4+\frac47P_2\right). \tag{6}$$

No constant angular term appears, so the convergence argument applies to this derivative too.

**Pair fraction.** Since $K_{zz}=2P_2/R^3$, equation (5) gives

$$K_{zz}\frac{dg}{d\lambda}=\frac{2P_2}{R^3}\,\frac{g'(R/D)}D\,\frac23RP_2=\frac{4P_2^2}{3R^2D}\,g'(R/D).$$

Each term is small, but there are many of them. Replacing the sum by an integral makes an error of order $1/(R^3D)$ per cell, hence $O((\ln D)/D)$ in total; the omitted central cell costs $O(1/D)$. With $\int P_2^2\,d\Omega=4\pi/5$, the limit is

$$\frac1v\cdot\frac43\cdot\frac{4\pi}5\int_0^1g'(x)\,dx=-\frac{16\pi}{15v}, \tag{7}$$

because $g(1)-g(0)=-1$. Both derivative sums converge uniformly near $\gamma=1$, so differentiating before taking $D\to\infty$ is allowed.

Define the dimensionless sum

$$a_4(\gamma)=v\sum_{\mathbf R}{}'\frac{P_4}{R^3},$$

taken with a spherical cutoff that is then removed. Since $S=2\sum'P_2/R^3$ with the same cutoff, the second part of (6) contributes $-\frac27S$. Multiplying all parts by $v$ yields

$$\frac{ds}{d\ln\gamma}=-\frac{24}7a_4(\gamma)-\frac27s-\frac{16\pi}{15}. \tag{8}$$

At the cubic point $s=0$ and $d\ln\gamma=d\eta$. Therefore

$$s=\kappa\eta+O(\eta^2),\qquad \kappa=-\frac{24}7a_4(1)-\frac{16\pi}{15}, \tag{9}$$

and from (4),

$$K=\frac34\,\frac{\mu_0}{4\pi}\frac{m^2}{v}\,\kappa\left(\frac ca-1\right)+O(\eta^2). \tag{10}$$

Constant volume was a convenience. At a given $\gamma$, a uniform scaling changes $S=s/v$ through $v$ alone. If $v$ varies with $\eta$, the extra term in $dS/d\eta$ is $-s\,v'/v^2$, which vanishes at the cubic point.

**Limit of one shell.** The six neighbours have $P_4=1$ twice and $P_4=\frac38$ four times, so their part of $a_4$ is $3.5$. The lattice term is then $-\frac{24}7\times3.5=-12$, the slope found at the start.

## Limit in which the sample strains with the crystal

Suppose that the initially spherical sample deforms together with its lattice. An atom then keeps its partners, the pair fraction does not change, and (7) is absent. The slope becomes $-\frac{24}7a_4$.

Magnetostatics offers a separate check. The two samples differ in outer shape: one is a sphere, the other a spheroid of aspect ratio $\gamma$. Their depolarization factors along $c$ are $\frac13$ and

$$N_z=\frac\gamma2\int_0^\infty\frac{dw}{(w+\gamma^2)^{3/2}(w+1)}.$$

With magnetization $m/v$, the field at an atom in the spheroid exceeds that in the sphere by $\mu_0(m/v)(\frac13-N_z)$. The dipolar field along $c$ is also $CmS$, so

$$s_{\rm spheroid}-s_{\rm sphere}=4\pi\left(\tfrac13-N_z\right). \tag{11}$$

Differentiating $N_z$ at $\gamma=1$ gives

$$\frac{dN_z}{d\gamma}=\frac12\int_0^\infty\left[\frac1{(w+1)^{5/2}}-\frac3{(w+1)^{7/2}}\right]dw=\frac12\left(\frac23-\frac65\right)=-\frac4{15}.$$

Hence (11) begins as $16\pi\eta/15$, which is what must be removed to restore the sphere.

At $\gamma=1.2$, $N_z=0.28613$ and the right side of (11) is $0.5932$. The lattice sums for the simple cubic parent give $-1.6552-(-2.2484)=0.5932$. Equation (11) also shows where the cubic theorem stops: an undistorted cubic crystal cut as a large elongated spheroid has $s=4\pi(\frac13-N_z)>0$, and its long axis is easy.

## Numbers for three cubic parents

Take the round model values $m=2$ Bohr magnetons, $v=0.012\ \mathrm{nm^3}$ and $c/a=1.02$, so $\eta=0.02$. The energy scale is $(\mu_0/4\pi)m^2/v=17.894\ \mathrm{\mu eV}$. The shape term is $-16\pi/15=-3.3510$.

| Parent | $a_4$ | $-\frac{24}7a_4$ | $\kappa$ |
|---|---:|---:|---:|
| simple cubic | 2.7240 | −9.3393 | −12.690 |
| body-centred | −0.8398 | 2.8792 | −0.4718 |
| face-centred | −0.7466 | 2.5598 | −0.7912 |

Finite differences of the Ewald sum reproduce each $\kappa$. For the simple cubic parent, (10) gives

$$K=0.75\times17.894\times(-12.690)\times0.02=-3.406\ \mathrm{\mu eV}$$

per atom, or $-4.55\times10^4\ \mathrm{J/m^3}$. The corresponding linear values are $-0.127\ \mathrm{\mu eV}$ for the body-centred parent and $-0.212\ \mathrm{\mu eV}$ for the face-centred one.

All three are negative: as far as the inter-site dipolar term in a uniformly magnetized sphere is concerned, a slight elongation along $c$ favours the basal plane, and a slight compression favours $c$. This is not a rule for the easy axis of a real strained metal, because the omitted terms are also linear in $\eta$. For the body-centred parent the dipolar slope is about $0.08\ \mathrm{MJ/m^3}$ per unit strain, whereas the magnetoelastic coefficient of iron, which comes mainly from spin-orbit coupling, is a few $\mathrm{MJ/m^3}$. A spin density that loses its spherical shape under the strain adds on-site terms as well. The simple cubic result follows its nearest shell, whose contribution of $-12$ is reduced to $-9.34$ by the more distant ones. In the other two lattices the lattice term is positive and the shape term outweighs it. If those samples strained with their crystals, the sign of $K$ would be reversed.

The same near-cancellation limits the linear law. The table compares it with the full lattice sum at $c/a=1.02$; the error is relative to the full value.

| Parent | linear $K$ ($\mathrm{\mu eV}$) | full $K$ ($\mathrm{\mu eV}$) | error in magnitude |
|---|---:|---:|---:|
| simple cubic | −3.406 | −3.354 | +1.6% |
| body-centred | −0.127 | −0.100 | +27% |
| face-centred | −0.212 | −0.241 | −12% |

For the body-centred parent, full minus linear $s$ is $-0.007424+0.009436=0.002012$. Divided by $\eta^2=0.0004$, this suggests a quadratic coefficient near 5, about ten times $|\kappa|$. A distortion of 2% is then small compared with 1, but not very small compared with $|\kappa|/5\approx0.09$, the scale on which the linear law fails.

## A second cubic point on the same path

A body-centred tetragonal lattice with $c/a=\sqrt2$ is face-centred cubic: its face-centred cell has edges $\sqrt2a,\sqrt2a,c$, which are then equal. The theorem requires $s=0$ there as well, and the Ewald sum confirms it.

The two slopes tell more. Near $\gamma=1$ the slope is $-0.4718$, so $s$ is negative just above this point. Near $\gamma=\sqrt2$ the ratio of the face-centred edges is $\gamma/\sqrt2$, and the slope is $-0.7912/\sqrt2$, also negative; hence $s$ is positive just below that point. By continuity $s$ must vanish somewhere between the two cubic structures.

The computed values place a zero between $\gamma=1.02$, where $s=-0.0074$, and $\gamma=1.2$, where $s=+0.0183$. The quadratic estimate above cannot locate it more closely: at $\gamma=1.2$ it gives $-0.4718\times0.2+5\times0.04\approx+0.11$, far above the computed value, so higher orders matter over this range. At this zero the lattice is not cubic, yet its first-order dipolar anisotropy vanishes in the limit of a large spherical sample. In that limit cubic symmetry is thus sufficient for the cancellation, but not necessary.

The remaining values are in the numerical output.

## Values computed for the example and the checks

```
moment = 2.0 Bohr magnetons
atomic volume = 0.012 nm^3
c/a in example = 1.02
(mu0/4pi) m^2/v = 17.8938 micro-eV
shape term -16 pi/15 = -3.35103 (dimensionless)
sc c/a=1.2, single spheres extrapolated: s = -2.1632
sc c/a=1.2, same fit without roughness: s = -2.2483
sc c/a=1.2, largest roughness error of one sphere = 0.0592
sc: atoms in finite cubic test sphere = 7153
sc: largest |v S_ab| there = 3.3e-13
sc: a4 = 2.72396, nearest shell alone = 3.50000
sc: lattice term -(24/7) a4 = -9.3393
sc: kappa = -12.6903, finite difference = -12.6904
sc: s at c/a=1.02: linear -0.253807, full -0.249894
sc: K linear = -3.4062 micro-eV/atom
sc: K full = -3.3537 micro-eV/atom
sc: K linear converted = -45477.5 J/m^3
sc: s at c/a=1.2, radius 10.03: atomistic -2.1242, overlap sum -2.1245
sc: s at c/a=1.2, infinite size: overlap sum -2.24840, Ewald -2.24839
bcc: atoms in finite cubic test sphere = 14361
bcc: largest |v S_ab| there = 1.2e-14
bcc: a4 = -0.83978, nearest shell alone = -2.39493
bcc: lattice term -(24/7) a4 = 2.8792
bcc: kappa = -0.4718, finite difference = -0.4718
bcc: s at c/a=1.02: linear -0.009436, full -0.007424
bcc: K linear = -0.1266 micro-eV/atom
bcc: K full = -0.0996 micro-eV/atom
bcc: K linear converted = -1690.7 J/m^3
bcc: s at c/a=1.2, radius 10.03: atomistic 0.0183, overlap sum 0.0179
bcc: s at c/a=1.2, infinite size: overlap sum 0.01828, Ewald 0.01828
fcc: atoms in finite cubic test sphere = 29101
fcc: largest |v S_ab| there = 3.6e-14
fcc: a4 = -0.74661, nearest shell alone = -1.23744
fcc: lattice term -(24/7) a4 = 2.5598
fcc: kappa = -0.7912, finite difference = -0.7912
fcc: s at c/a=1.02: linear -0.015824, full -0.017925
fcc: K linear = -0.2124 micro-eV/atom
fcc: K full = -0.2406 micro-eV/atom
fcc: K linear converted = -2835.4 J/m^3
fcc: s at c/a=1.2, radius 10.03: atomistic -0.3578, overlap sum -0.3594
fcc: s at c/a=1.2, infinite size: overlap sum -0.37141, Ewald -0.37141
spheroid c/a=1.2: depolarization factor N_z = 0.28613
sc c/a=1.2, strained sample: s = -1.65519
shape part of s: samples 0.59320, continuum 0.59321
bcc parent at c/a=sqrt(2): |s| = 0.0e+00
```
